\section*{Bracketed solution of Wagner's front equation and the enrichment of internal precipitates}

\section{Silicon that does not wait for the oxygen}

A sheet of iron containing a little silicon is annealed in a gas too weakly oxidizing to form iron oxide. Oxygen dissolves at the surface, diffuses inward and meets silicon, with which it forms silica particles inside the metal. How deep does the particle zone reach, and how much silicon does it hold?

Take these rough values for ferritic iron near 1123 K: silicon mole fraction $N_0=0.01$, surface oxygen mole fraction $N_s=3\times10^{-6}$, diffusivities $D_O=10^{-6}$ and $D_B=10^{-10}\ \mathrm{cm^2/s}$ for oxygen and silicon, and $t=3600$ s. The oxide is taken to be silica throughout, $\mathrm{BO}_\nu$ with $\nu=2$. This is a simplification: at this $N_s$ the iron silicate fayalite may be stable near the surface.

The naive scheme holds the silicon still. Oxygen then crosses a zone of depth $\xi$ with a nearly linear profile, and each advance $d\xi$ consumes $\nu N_0\,d\xi$ of it:
\begin{equation}
\frac{D_ON_s}{\xi}=\nu N_0\frac{d\xi}{dt}
\quad\Rightarrow\quad
\xi^2=\frac{2N_sD_Ot}{\nu N_0}.
\label{eq:naive}
\end{equation}
This gives $\xi=\sqrt{2(1.5\times10^{-4})(10^{-6})(3600)}$ cm $=10.39\ \mu$m, with precipitates holding the original 1 at.\% of silicon. But in the same hour silicon diffuses over a length $\sqrt{D_Bt}=6.0\ \mu$m, comparable with the zone itself. The front is a sink, so silicon flows towards it from the alloy beyond. The precipitates must therefore hold more than the original content, and the extra silicon must slow the front. The scheme has to include the second diffusion field.

\section{Two diffusion fields and one front}

Let the alloy fill $x>0$, with constant diffusivities and molar density. The oxide is immobile, does not obstruct oxygen, and is so stable that both dissolved species vanish at the front $x=\xi(t)$. Dissolved oxygen exists behind the front and dissolved solute B ahead of it. There is no external scale.

With $\eta=x/(2\sqrt{Dt})$ and $N=F(\eta)$, we have $\partial_tN=-\eta F'/(2t)$ and $\partial_x^2N=F''/(4Dt)$. The diffusion equation becomes $F''=-2\eta F'$, so $F'\propto e^{-\eta^2}$, and $F$ is a constant plus a multiple of $\operatorname{erf}\eta$. Fixed values at the front require $\xi/\sqrt t$ to be constant. Write
\begin{equation}
\xi=2\gamma\sqrt{D_Ot},\qquad \varphi=\frac{D_O}{D_B},\qquad
u=\frac{\xi}{2\sqrt{D_Bt}}=\gamma\sqrt\varphi .
\end{equation}
The conditions $N_O(0)=N_s$, $N_O(\xi)=0$, $N_B(\xi)=0$ and $N_B(\infty)=N_0$ give
\begin{align}
N_O&=N_s\left[1-\frac{\operatorname{erf}(x/2\sqrt{D_Ot})}{\operatorname{erf}\gamma}\right],&
N_B&=N_0\left[1-\frac{\operatorname{erfc}(x/2\sqrt{D_Bt})}{\operatorname{erfc}u}\right].
\end{align}

Since $\operatorname{erf}'(z)=2e^{-z^2}/\sqrt\pi=-\operatorname{erfc}'(z)$, the gradients at the front are
\begin{align}
\frac{\partial N_O}{\partial x}&=-\frac{N_s e^{-\gamma^2}}{\sqrt{\pi D_Ot}\,\operatorname{erf}\gamma},&
\frac{\partial N_B}{\partial x}&=+\frac{N_0e^{-u^2}}{\sqrt{\pi D_Bt}\,\operatorname{erfc}u}.
\label{eq:grad}
\end{align}
Oxygen flows to the right and solute to the left. Because both concentrations vanish at the front, its motion sweeps up no additional dissolved material. Each arriving B atom takes $\nu$ oxygen atoms, so $-D_O\partial_xN_O=\nu D_B\partial_xN_B$. Inserting \eqref{eq:grad} and cancelling $\sqrt{\pi t}$,
\begin{equation}
\frac{\sqrt{D_O}\,N_se^{-\gamma^2}}{\operatorname{erf}\gamma}
=\frac{\nu\sqrt{D_B}\,N_0e^{-u^2}}{\operatorname{erfc}u}.
\end{equation}
Division by $\nu N_0\sqrt{D_O}\,e^{-\gamma^2}/\operatorname{erf}\gamma$ gives Wagner's front equation
\begin{equation}
r\equiv\frac{N_s}{\nu N_0}=G(\gamma)\equiv
\frac{e^{\gamma^2}\operatorname{erf}\gamma}{\sqrt\varphi\,\operatorname{erfcx}(\gamma\sqrt\varphi)},
\qquad \operatorname{erfcx}u=e^{u^2}\operatorname{erfc}u .
\label{eq:front}
\end{equation}

Let the precipitates hold $\alpha N_0$ of solute per unit of alloy. The solute arriving in $dt$ is laid down over $d\xi$, so $\alpha N_0\,d\xi/dt=D_B\partial_xN_B$. With $d\xi/dt=\gamma\sqrt{D_O/t}$,
\begin{equation}
\alpha=\frac{\sqrt{D_B}\,e^{-u^2}}{\sqrt\pi\,\gamma\sqrt{D_O}\operatorname{erfc}u}
=\frac{1}{\sqrt\pi\,u\operatorname{erfcx}u}.
\label{eq:alpha}
\end{equation}
Time has dropped out, so the deposit is uniform in depth. The excess $\alpha-1$ is the solute missing ahead of the front. In units of $N_0\xi$ that missing amount is, after integration by parts,
\begin{equation}
\frac{1}{u\operatorname{erfc}u}\int_u^\infty\!\operatorname{erfc}z\,dz
=\frac{e^{-u^2}/\sqrt\pi-u\operatorname{erfc}u}{u\operatorname{erfc}u}=\alpha-1 .
\end{equation}
The integral is positive, hence $\alpha>1$ for every $u>0$.

\section{What goes wrong in a direct solution}

Equation \eqref{eq:front} has no elementary inverse. A direct attempt would code $e^{u^2}$ and $\operatorname{erfc}u$ separately and start an iteration from the immobile-solute value $\gamma=\sqrt{r/2}$. The first can overflow; the second can fail, depending on the form of the iteration.

First, in double precision $e^{u^2}$ overflows above $u=26.64$, while at $\varphi=10^7$ the example has $u=27.38$. The product is harmless; its factors are not. The cure is to evaluate erfcx as one scaled function. Substituting $z=u+s$ in the definition of erfc shows why it stays moderate:
\begin{equation}
\operatorname{erfcx}u=\frac{2}{\sqrt\pi}\int_0^\infty e^{-s^2-2us}\,ds .
\label{eq:int}
\end{equation}

Second, the starting value can be poor. It is $8.66\times10^{-3}$ here, whereas at $\varphi=10^2$ the root is $1.31\times10^{-3}$, smaller by a factor of 6.6. Whether Newton's method converges from such a start depends on how the equation is written: applied to $\ln G=\ln r$ with $\gamma$ as the unknown, its first step at $\varphi=10^2$ lands at a negative $\gamma$. Bisection in an interval certain to contain the root needs no such analysis.

There is one root to enclose. Both $e^{\gamma^2}$ and $\operatorname{erf}\gamma$ increase, and by \eqref{eq:int} erfcx decreases, so $G$ rises steadily from zero without bound. It crosses each $r>0$ once.

\section{Building a bracket that cannot miss}

Two pairs of inequalities suffice. In $\operatorname{erf}\gamma=(2/\sqrt\pi)\int_0^\gamma e^{-s^2}ds$ the integrand lies below 1, and after multiplication by $e^{\gamma^2}$ it lies above 1. Therefore
\begin{equation}
\operatorname{erf}\gamma<\frac{2\gamma}{\sqrt\pi}<e^{\gamma^2}\operatorname{erf}\gamma .
\label{eq:erfbounds}
\end{equation}
For erfcx, dropping either $2us$ or $s^2$ from the exponent in \eqref{eq:int} gives the upper bounds $1$ and $1/(\sqrt\pi u)$. A lower bound is
\begin{equation}
\operatorname{erfcx}u>\frac{1}{1+\sqrt\pi u}\qquad(u>0).
\label{eq:lower}
\end{equation}
To prove it, let $w$ be the left side minus the right. Since $\operatorname{erfcx}'u=2u\operatorname{erfcx}u-2/\sqrt\pi$,
\begin{align}
\frac{d}{du}\left(e^{-u^2}w\right)
&=e^{-u^2}\left[-\frac{2}{\sqrt\pi}+\frac{\sqrt\pi}{(1+\sqrt\pi u)^2}+\frac{2u}{1+\sqrt\pi u}\right]\nonumber\\
&=e^{-u^2}\,\frac{-2(1+\sqrt\pi u)^2+\pi+2\sqrt\pi u(1+\sqrt\pi u)}{\sqrt\pi(1+\sqrt\pi u)^2}\nonumber\\
&=e^{-u^2}\,\frac{\pi-2-2\sqrt\pi u}{\sqrt\pi(1+\sqrt\pi u)^2}.
\end{align}
Thus $e^{-u^2}w$ starts at zero, rises, turns once and falls towards zero. It is positive in between, which proves \eqref{eq:lower}.

For the upper end of the bracket, \eqref{eq:erfbounds} gives $G>2\gamma/(\sqrt{\pi\varphi}\operatorname{erfcx}u)$. The two upper bounds on erfcx turn this into $G>2\gamma/\sqrt{\pi\varphi}$ and $G>2\gamma u/\sqrt\varphi=2\gamma^2$. At the root $G=r$, so
\begin{equation}
\gamma<\gamma_{\rm hi}=\min\left[\sqrt{r/2},\ \tfrac12r\sqrt{\pi\varphi}\right].
\end{equation}

For the lower end, put $b=1/\sqrt{\pi\varphi}$. The left half of \eqref{eq:erfbounds} and \eqref{eq:lower} give
\begin{equation}
r=G<e^{\gamma^2}\frac{2\gamma}{\sqrt{\pi\varphi}}(1+\sqrt\pi\,\gamma\sqrt\varphi)
=e^{\gamma^2}(2b\gamma+2\gamma^2).
\end{equation}
The root satisfies $\gamma^2<r/2$, so $e^{\gamma^2}<e^{r/2}$. With $s=re^{-r/2}$ this means $2\gamma^2+2b\gamma>s$. Hence $\gamma$ exceeds the positive root of the quadratic:
\begin{equation}
\gamma>\gamma_{\rm lo}=\frac{-b+\sqrt{b^2+2s}}{2}=\frac{s}{b+\sqrt{b^2+2s}} .
\end{equation}
The second form, obtained by multiplying above and below by $b+\sqrt{b^2+2s}$, avoids subtracting nearly equal numbers when $b^2\gg s$.

\section{The algorithm}

Because the root changes scale as $\varphi$ changes, an absolute tolerance on $\gamma$ would have no uniform meaning. Use $\ln\gamma$ as the unknown and take the logarithm of \eqref{eq:front}:
\begin{equation}
f=\gamma^2+\ln\operatorname{erf}\gamma-\tfrac12\ln\varphi
-\ln\operatorname{erfcx}(\gamma\sqrt\varphi)-\ln r .
\end{equation}
\begin{enumerate}
\item Compute $\gamma_{\rm lo}$ and $\gamma_{\rm hi}$; there $f<0$ and $f>0$.
\item Evaluate $f$ at the midpoint in $\ln\gamma$. If $f<0$, replace the lower end by the midpoint; otherwise replace the upper end.
\item Repeat until the width is below the chosen relative tolerance.
\item Compute $u=\gamma\sqrt\varphi$, then $\alpha$ from \eqref{eq:alpha}.
\item For the next $\varphi$, construct a new bracket and repeat.
\end{enumerate}
Each halving adds one binary digit, whatever the shape of $f$.

For the example, $r=3\times10^{-6}/(2\times0.01)=1.5\times10^{-4}$ and $\varphi=10^4$. The bracket is $6.287\times10^{-3}<\gamma<8.660\times10^{-3}$, of logarithmic width 0.320. Reaching $10^{-13}$ takes $\log_2(0.320/10^{-13})=41.5$, that is 42 halvings. The result is $\gamma=6.994\times10^{-3}$, so $u=0.6994$ and $\operatorname{erfcx}u=0.5262$. Then
\begin{align}
\alpha&=\frac{1}{1.7725\times0.6994\times0.5262}=1.533,\\
\xi&=2(6.994\times10^{-3})\sqrt{10^{-6}\times3600}\ \mathrm{cm}=8.39\ \mu\mathrm m .
\end{align}
The precipitates hold 1.53 at.\% silicon, 53\% above the original content. The numerical tolerance concerns the root of the equation. For the real alloy the rough inputs may not fix even the first figure: halving $D_B$ alone would cut the excess from 53\% to 28\%, and $D_O=2\times10^{-7}\ \mathrm{cm^2/s}$, a reduction comparable with the scatter among reported values, would give $\alpha=3.3$ and $\xi\approx2.5\ \mu$m.

The front equation was also tested against a simulation that assumes neither a similarity solution nor a front condition. On a fixed grid, oxygen and solute diffuse and react at once wherever they meet. For $r=0.5$ and $\varphi=4$ it gave $\gamma=0.3939$ and $\alpha=1.4517$, agreeing with the formulas to all digits shown.

\section{Enrichment across the diffusivity ratios}

Equation \eqref{eq:alpha} gives $\sqrt\varphi\operatorname{erfcx}u=1/(\sqrt\pi\gamma\alpha)$. Inserting this in \eqref{eq:front},
\begin{equation}
r=\sqrt\pi\,\alpha\gamma e^{\gamma^2}\operatorname{erf}\gamma
=2\alpha\gamma^2\left(1+\tfrac23\gamma^2+\cdots\right).
\end{equation}
For small $\gamma$, $\gamma\simeq\sqrt{r/(2\alpha)}$: enrichment shortens the immobile-solute depth by $1/\sqrt\alpha$. Indeed $10.39/\sqrt{1.533}=8.39\ \mu$m. Multiplying $r\simeq2\alpha\gamma^2$ by $\varphi$ and using \eqref{eq:alpha},
\begin{equation}
q\equiv r\varphi=\frac{N_sD_O}{\nu N_0D_B}\simeq2\alpha u^2=\frac{2u}{\sqrt\pi\operatorname{erfcx}u}.
\label{eq:q}
\end{equation}
In this regime $\alpha$ depends on $q$ alone, the ratio of oxygen supply to solute supply.

If $q\ll1$, then $\operatorname{erfcx}u\to1$, $u\simeq\sqrt\pi q/2$ and $\alpha\simeq1/(\sqrt\pi u)=2/(\pi q)$. For the opposite limit put $s=\tau/u$ in \eqref{eq:int}:
\begin{equation}
\frac1\alpha=2\int_0^\infty e^{-2\tau-\tau^2/u^2}d\tau
\simeq2\left(\frac12-\frac{1}{4u^2}\right)=1-\frac{1}{2u^2}.
\label{eq:inv}
\end{equation}
So $\alpha-1\simeq1/(2u^2)\simeq1/q$ for $q\gg1$.

The trend between the limits also follows. The integral in \eqref{eq:inv} increases with $u$, so $\alpha$ decreases with $u$. Moreover $G=\gamma e^{\gamma^2}\operatorname{erf}\gamma/(u\operatorname{erfcx}u)$. Raising $\varphi$ at fixed $u$ lowers $\gamma=u/\sqrt\varphi$ and hence $G$; restoring $G=r$ requires a larger $u$. At fixed $r$, therefore, enrichment falls as $\varphi$ rises.

To judge whether separate particles are credible, convert $\alpha$ to an oxide volume fraction. Let $p=\alpha N_0$, and let $v=3.8$ (rough) be the oxide volume per silicon atom divided by the metal volume per atom. At constant molar density the arriving silicon displaces iron, leaving $1-p$ iron atoms for every $p$ oxide units, so
\begin{equation}
f_{\rm ox}=\frac{pv}{pv+1-p}.
\end{equation}
The sweep holds $r$, $D_O$ and $t$ fixed and varies $D_B$.
\begin{center}
\begin{tabular}{rrrr}
$\varphi$ & $\alpha$ & $f_{\rm ox}$ & $\xi/\mu$m\\ \hline
$10^2$ & 43.7 & 0.75 & 1.57\\
$10^3$ & 5.47 & 0.18 & 4.44\\
$10^4$ & 1.533 & 0.056 & 8.39\\
$10^5$ & 1.063 & 0.039 & 10.08\\
$10^6$ & 1.0066 & 0.037 & 10.36\\
$10^7$ & 1.0007 & 0.037 & 10.39
\end{tabular}
\end{center}
At $\varphi=10^6$, $q=150$ and $1/q=0.67\%$, against a computed excess of 0.66\%. At $\varphi=10^2$, $q=0.015$ and $2/(\pi q)=42.4$, against 43.7. That first row solves the equations but contradicts their assumptions: a zone that is three-quarters oxide cannot leave the oxygen path unobstructed.

Take $f_{\rm ox}=0.30$ as a rough marker for the change from internal particles to an external layer; the model does not derive this threshold. It is reached at $\varphi\approx480$ for 1 at.\% silicon, or at about 3.7 at.\% silicon for $\varphi=10^4$ with $N_s$ fixed. Both figures assume an unobstructed oxygen path; removing 30\% of the open area shifts them to about 680 and 3.2 at.\%. Adding silicon acts twice, by raising $N_0$ and by lowering $q$, which raises $\alpha$.

\section{The example beside a real anneal}

The parameters are rough values for silicon steel annealed in moist hydrogen. Grain-oriented grades contain about 3 wt\% silicon, roughly 6 at.\%, far above the example, and their decarburizing anneals last minutes rather than an hour. The example's numbers do not carry over to them. The 3.7 at.\% marker belongs to $N_s=3\times10^{-6}$ and $\varphi=10^4$. It rises only slowly with $N_s$, to 4.7 at.\% at $N_s=6\times10^{-6}$, and $N_s$ cannot exceed the value at which iron oxide forms. Since it also rests on the assumed threshold of 0.30 and on rough diffusivities, it is no design limit and does not predict how real grades oxidize. For 3 wt\% silicon and five minutes at the example's $N_s$, the equations give a depth of only 0.65 $\mu$m, with about half the zone oxide; the assumption of an unobstructed oxygen path then fails.

Several assumptions can be sized for the example. For small $\gamma$, a change in oxygen transport can be represented by scaling $r$ at fixed $\varphi$.
\begin{itemize}
\item If oxide removes a fraction $f_{\rm ox}$ of the open area, a self-consistent solution gives $\alpha=1.56$ and $\xi=8.1\ \mu$m. Detours around particles are not included.
\item If short-circuit paths double the oxygen transport, $\alpha=1.28$ and $\xi=13.0\ \mu$m.
\item Fayalite, $\mathrm{Fe_2SiO_4}$, can form in a gas too weakly oxidizing for iron oxide, so the outer part of the zone may contain it. If all the oxide were fayalite, each silicon atom would take four oxygen atoms. Then $\nu=4$, $\alpha=2.00$ and $\xi=5.2\ \mu$m.
\item The zone swells by about $p(v-1)=4.3\%$ in volume; the resulting stress is ignored.
\end{itemize}

Finite solubility leaves only small dissolved concentrations at the front; its effect on depth and enrichment is not computed here. Reaction removes the species in the ratio $\nu:1$, so it cancels from the balance $\partial_t(N_O-\nu N_B)=\partial_x^2(D_ON_O-\nu D_BN_B)$. The combination on the right is positive at the surface and negative deep in the alloy. It passes through zero inside the reaction zone, where $N_B=\varphi N_O/\nu$. A rough solubility product $K=N_BN_O^2=10^{-21}$ then gives $N_O=(\nu K/\varphi)^{1/3}$, which is 0.19\% of $N_s$; the matching $N_B$ is 0.29\% of $N_0$. Any extra supersaturation needed to nucleate particles is left out. The finite sheet is harmless: its half-thickness of 150 $\mu$m is 25 silicon diffusion lengths.

Of the effects sized here, doubled oxygen transport and a change of oxide move the depth most. They shift it by tens of per cent, far more than any error in the root; the uncertainty in $D_O$ and $N_s$ themselves can shift it by more. The full numerical output follows.

\section*{Computed results}
\begin{verbatim}
Simulation test: r = 0.5, phi = 4.0
  gamma: simulation 0.3939, formula 0.3939
  alpha: simulation 1.4517, formula 1.4517
Example inputs (rough), Si in ferritic iron
  temperature = 1123 K, time = 3600 s
  N_0 = 0.01, N_s = 3.0e-06, nu = 2
  D_O = 1.0e-06, D_Si = 1.0e-10 cm2/s
  oxide/metal volume ratio = 3.8
  r = 1.500e-04, phi = 1.0e+04, q = 1.500
Root finding
  bracket for gamma = 6.286858e-03 to 8.660254e-03
  halvings = 42, final width in ln(gamma) < 1e-13
  gamma = 6.99420026e-03, u = 0.699420
  erfcx(u) = 0.526158
  exp(u^2) overflows above u = 26.64
Main results
  alpha = 1.5331, excess = 53.31 %
  precipitated Si = 1.533 at.%
  oxide volume fraction = 0.0559
  front depth = 8.393 um
  depth if Si were immobile = 10.392 um
Sweep at fixed r and D_O
  phi      gamma       u        alpha     excess/%  f_ox    depth/um
  1e+02  1.3099e-03   0.0131   43.7093  4270.930  0.7469  1.572
  1e+03  3.7014e-03   0.1170    5.4743   447.428  0.1804  4.442
  3e+03  5.3764e-03   0.2945    2.5946   159.463  0.0919  6.452
  1e+04  6.9942e-03   0.6994    1.5331    53.310  0.0559  8.393
  3e+04  7.9187e-03   1.3716    1.1960    19.602  0.0440  9.502
  1e+05  8.3985e-03   2.6558    1.0632     6.325  0.0392  10.078
  1e+06  8.6315e-03   8.6315    1.0066     0.662  0.0372  10.358
  1e+07  8.6572e-03  27.3763    1.0007     0.067  0.0370  10.389
Oxide fraction reaches 0.30 (rough marker)
  at phi = 478 for the example's Si content
  at N_0 = 3.69 at.% for the example's phi
Sizes of neglected effects
  oxide blocks area: alpha = 1.5621, depth = 8.075 um
  oxygen transport doubled: alpha = 1.2843, depth = 12.968 um
  all fayalite, nu = 4: alpha = 1.9989, depth = 5.198 um
  rough solubility product = 1.0e-21
  dissolved O at front / N_s = 0.19 %
  dissolved Si at front / N_0 = 0.29 %
  zone swelling = 4.29 % by volume
  sqrt(D_Si t) = 6.00 um, half sheet = 150 um
  relative Si loss at mid-sheet = 1.9e-69
\end{verbatim}
